# Is the relaxation-time thermal conductivity a guaranteed lower bound?: a program that tests the result

```python
"""
Result under test: the relaxation-time conductivity k_R is not a general
lower bound on the exact linearized-Boltzmann conductivity k.
For two modes with symmetric positive-definite collision matrix G and drive b,
  k = b.G^-1.b,  k_R = sum b_i^2/G_ii,
  k/k_R = (1-c*s)/(1-c^2),
  c = G12/sqrt(G11*G22), r = y2/y1, y_i = b_i/sqrt(G_ii), s = 2r/(1+r^2).
Thus k < k_R exactly when 0 < c < s (for r > 0).
Physical model: phonons 1 and 2 merge into a motionless zone-boundary phonon Q;
elastic scattering also sends them into sideways states.
K is the merging strength, g1 and g2 are elastic rates, n is an occupation,
and m = n(n+1). Rates are in 1/ps, velocities in m/s, conductivity in W/(m K).
"""
import numpy as np
from scipy.constants import h, k as kB
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(4)


def exact_and_rta(G, b):
    return b @ np.linalg.solve(G, b), np.sum(b**2 / np.diag(G))


# General two-mode formula and sign rule, against direct linear solutions.
for _ in range(500):
    c, r = rng.uniform(-0.97, 0.97), rng.uniform(0.1, 5)
    d = rng.uniform(0.2, 4, 2)
    G = np.array([[d[0], c*np.sqrt(d[0]*d[1])],
                  [c*np.sqrt(d[0]*d[1]), d[1]]])
    b = np.sqrt(d) * np.array([1, r])
    exact, rta = exact_and_rta(G, b)
    s = 2*r/(1+r*r)
    assert np.isclose(exact/rta, (1-c*s)/(1-c*c), rtol=1e-10)
    if min(abs(c), abs(c-s)) > 1e-6:
        assert (exact < rta) == (0 < c < s)

# Smallest two-mode ratio at fixed r, found by numerical minimization.
for r in (0.3, 0.7, 1.6):
    def ratio_at(c):
        e, q = exact_and_rta(np.array([[1, c], [c, 1]]), np.array([1, r]))
        return e/q
    best = minimize_scalar(ratio_at, bounds=(0, 0.999), method="bounded",
                           options={"xatol": 1e-10})
    assert np.isclose(best.fun, 1/(1+min(r, 1/r)**2), atol=1e-8)
    assert np.isclose(best.x, min(r, 1/r), atol=1e-5)

# Variational bound, N-mode bound, and the sufficient condition for k >= k_R.
for _ in range(200):
    N = int(rng.integers(2, 7))
    B = rng.normal(size=(N, N))
    G, b = B @ B.T + 0.05*np.eye(N), rng.normal(size=N)
    exact, rta = exact_and_rta(G, b)
    x = b/np.diag(G)
    off = x @ (G-np.diag(np.diag(G))) @ x
    variational = (b @ x)**2/(x @ G @ x)
    assert np.isclose(variational, rta**2/(rta+off), rtol=1e-9)
    assert exact >= variational*(1-1e-9)
    assert exact >= rta/N*(1-1e-9)
    if off <= 0:
        assert exact >= rta*(1-1e-9)
    M = -rng.uniform(0, 1, (N, N))
    M = (M+M.T)/2
    np.fill_diagonal(M, 0)
    M += np.diag(-M.sum(axis=1)+0.2)
    exact, rta = exact_and_rta(M, rng.uniform(0.1, 1, N))
    assert exact >= rta*(1-1e-9)
G = 0.0001*np.eye(5)+0.9999*np.ones((5, 5))
exact, rta = exact_and_rta(G, np.ones(5))
assert abs(exact/rta-1/5) < 1e-4

# Phonon kinematics: theta is half the wave vector of mode 1 times spacing.
fL, fT, spacing, T0 = 11e12, 4.4e12, 0.25e-9, 300.0
theta = brentq(lambda t: fL*np.sin(t)+fT*np.cos(t)-fL, 0.1, 1.3)
assert np.isclose(theta, np.pi/2-2*np.arctan(fT/fL), atol=1e-10)
q1, q2 = 2*theta/spacing, (np.pi-2*theta)/spacing
f1, f2 = fL*np.sin(theta), fT*np.cos(theta)
v1 = np.pi*spacing*fL*np.cos(theta)
v2 = np.pi*spacing*fT*np.sin(theta)
dq = 1e-5/spacing
for fmax, q, v in ((fL, q1, v1), (fT, q2, v2), (fL, np.pi/spacing, 0)):
    slope = fmax*(np.sin((q+dq)*spacing/2)-np.sin((q-dq)*spacing/2))/(2*dq)
    assert abs(2*np.pi*slope-v) < 0.01

# State order: +1,-1,+2,-2,Q,two sideways states per mode,splitting partner s.
freq = np.array([f1, f1, f2, f2, fL, f1, f1, f2, f2, f1-f2])
vel = np.array([v1, -v1, v2, -v2, 0, 0, 0, 0, 0, 0])
density = 5e27


def bose(T):
    return 1/np.expm1(h*freq/(kB*T))


def collision_rates(n, K, g1, g2, Ksplit):
    rate = np.zeros(10)
    for i, j in ((0, 2), (1, 3)):
        flow = K*(n[i]*n[j]*(n[4]+1)-(n[i]+1)*(n[j]+1)*n[4])
        rate[i] -= flow
        rate[j] -= flow
        rate[4] += flow
        flow = Ksplit*(n[i]*(n[j]+1)*(n[9]+1)-(n[i]+1)*n[j]*n[9])
        rate[i] -= flow
        rate[j] += flow
        rate[9] += flow
    for i, partners, g in ((0, (5, 6), g1), (1, (5, 6), g1),
                           (2, (7, 8), g2), (3, (7, 8), g2)):
        for p in partners:
            flow = 0.5*g*(n[i]-n[p])
            rate[i] -= flow
            rate[p] += flow
    return rate


def transport(T, K, g1, g2, Ksplit=0.0):
    n = bose(T)
    assert np.max(abs(collision_rates(n, K, g1, g2, Ksplit))) < 1e-12
    # Each rate is linear in any single occupation, so a unit step is exact.
    J = np.column_stack([
        (collision_rates(n+e, K, g1, g2, Ksplit)
         - collision_rates(n-e, K, g1, g2, Ksplit))/2 for e in np.eye(10)])
    dndT = (bose(T+0.01)-bose(T-0.01))/0.02
    dn = np.linalg.lstsq(J, vel*dndT, rcond=1e-10)[0]
    assert np.allclose(J @ dn, vel*dndT, rtol=1e-8, atol=1e-7)
    parts = -density*h*freq*vel*dn*1e-12
    rta_parts = density*h*freq[:4]*vel[:4]**2*dndT[:4]/(-np.diag(J)[:4])*1e-12
    return parts.sum(), rta_parts.sum(), parts, rta_parts, J


n0 = bose(T0)
m = n0*(n0+1)
merge1, g1, g2 = 0.10, 0.05, 0.01
K = merge1/(n0[2]-n0[4])
exact, rta, parts, rta_parts, J = transport(T0, K, g1, g2)

# Full collision matrix: symmetry, nonnegative spectrum, energy conservation.
Gfull = -J*np.sqrt(m)[None, :]/np.sqrt(m)[:, None]
assert np.allclose(Gfull, Gfull.T, atol=1e-12)
assert np.linalg.eigvalsh(Gfull).min() > -1e-12
assert np.max(abs((freq/fL) @ J)) < 1e-12


def two_mode(scale=1.0):
    weight = K*n0[0]*n0[2]*(n0[4]+1)
    w = weight/np.sqrt(m[0]*m[2])
    G = np.array([[weight/m[0]+scale*g1, w], [w, weight/m[2]+scale*g2]])
    x = h*freq[[0, 2]]/(kB*T0)
    heat = 2*density*kB*x*x*m[[0, 2]]
    b = np.sqrt(heat)*np.array([v1, v2])
    y = b/np.sqrt(np.diag(G))
    r = y[1]/y[0]
    return G, b, heat, w/np.sqrt(G[0, 0]*G[1, 1]), r, 2*r/(1+r*r), weight


G, b, heat, c, r, s, weight = two_mode()
assert np.isclose(exact, rta*(1-c*s)/(1-c*c), rtol=1e-6)
assert np.isclose(rta, np.sum(b*b/np.diag(G))*1e-12, rtol=1e-6)
assert np.linalg.eigvalsh(G).min() > 0 and G[0, 1] > 0 and exact < rta
trial = b/np.diag(G)
bound = (b @ trial)**2/(trial @ G @ trial)*1e-12
assert bound <= exact*(1+1e-6)


# Reversal at weak elastic scattering in this model, where nothing else damps
# the counterflow of modes 1 and 2; located from the full-state solution.
def excess(scale):
    e, q, *_ = transport(T0, K, scale*g1, scale*g2)
    return e/q-1


cross = brentq(excess, 1e-3, 1, xtol=1e-12)
_, _, _, c_cross, _, s_cross, _ = two_mode(cross)
assert abs(c_cross-s_cross) < 1e-5
clean = transport(T0, K, 0.001*g1, 0.001*g2)
assert clean[0] > clean[1]

# Effects outside the two-mode example.
Kequal = weight/(n0[0]*(n0[2]+1)*(n0[9]+1))
half = transport(T0, K, g1, g2, Kequal/2)
equal = transport(T0, K, g1, g2, Kequal)
assert np.isclose(equal[0], equal[1], rtol=1e-7)
length = 10e-6
edge = transport(T0, K, g1+v1/length*1e-12, g2+v2/length*1e-12)
cold, hot = transport(200, K, g1, g2), transport(400, K, g1, g2)
width = max(G[0, 0]/(2*np.pi*f1), G[1, 1]/(2*np.pi*f2))*1e12
branch_width = np.trace(G)/2*1e12/(2*np.pi*(f1-f2))

toyG = np.array([[1, 0.5], [0.5, 1]])
toy = exact_and_rta(toyG, np.array([1, 1]))
toy2 = exact_and_rta(toyG, np.array([1, 0.2]))
assert toy[0] < toy[1] and toy2[0] > toy2[1]


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Toy diagonal element", toyG[0, 0])
show("Toy off-diagonal element", toyG[0, 1])
show("Toy drives 1,1: exact k", toy[0])
show("Toy drives 1,1: RTA k", toy[1])
show("Toy drives 1,0.2: exact k", toy2[0])
show("Toy drives 1,0.2: RTA k", toy2[1])
show("Temperature", T0, "K")
show("Longitudinal branch maximum", fL/1e12, "THz")
show("Transverse branch maximum", fT/1e12, "THz")
show("Effective spacing", spacing*1e9, "nm")
show("State sets per volume", density/1e27, "1/nm^3")
show("Mode 1 frequency", f1/1e12, "THz")
show("Mode 2 frequency", f2/1e12, "THz")
show("Mode 1 wave vector", q1*1e-9, "1/nm")
show("Mode 2 wave vector", q2*1e-9, "1/nm")
show("Mode 1 velocity", v1/1000, "km/s")
show("Mode 2 velocity", v2/1000, "km/s")
show("Mode 1 occupation", n0[0])
show("Mode 2 occupation", n0[2])
show("Mode Q occupation", n0[4])
show("Merging strength K", K, "1/ps")
show("Merging weight Lambda", weight, "1/ps")
show("Mode 1 merging rate", weight/m[0], "1/ps")
show("Mode 2 merging rate", weight/m[2], "1/ps")
show("Mode 1 elastic rate", g1, "1/ps")
show("Mode 2 elastic rate", g2, "1/ps")
show("G11", G[0, 0], "1/ps")
show("G22", G[1, 1], "1/ps")
show("G12", G[0, 1], "1/ps")
show("Smaller eigenvalue of G", np.linalg.eigvalsh(G)[0], "1/ps")
show("Heat capacity C1, both directions", heat[0]/1000, "kJ/(m^3 K)")
show("Heat capacity C2, both directions", heat[1]/1000, "kJ/(m^3 K)")
show("Coupling c", c)
show("Drive ratio r", r)
show("Threshold s", s)
show("RTA mode 1", rta_parts[:2].sum(), "W/(m K)")
show("RTA mode 2", rta_parts[2:].sum(), "W/(m K)")
show("RTA total", rta, "W/(m K)")
show("Exact mode 1", parts[:2].sum(), "W/(m K)")
show("Exact mode 2", parts[2:4].sum(), "W/(m K)")
show("Exact total", exact, "W/(m K)")
show("Exact/RTA", exact/rta)
show("Variational lower bound", bound, "W/(m K)")
show("Elastic-rate factor at reversal", cross)
show("Coupling c at reversal", c_cross)
show("Exact/RTA at elastic factor 0.001", clean[0]/clean[1])
show("Exact/RTA, half-weight splitting", half[0]/half[1])
show("Exact/RTA, equal-weight splitting", equal[0]/equal[1])
show("Exact/RTA with equal parallel RTA heat", (exact+rta)/(2*rta))
show("Exact/RTA with 10 um boundaries", edge[0]/edge[1])
show("Exact/RTA at 200 K", cold[0]/cold[1])
show("Exact/RTA at 400 K", hot[0]/hot[1])
show("Mode 1 RTA mean free path", v1/G[0, 0]*1e-3, "nm")
show("Mode 2 RTA mean free path", v2/G[1, 1]*1e-3, "nm")
show("Largest rate/angular frequency", width)
show("Mean rate/angular branch spacing", branch_width)
print("all tests passed")
```

Printed output:

```
Toy diagonal element: 1
Toy off-diagonal element: 0.5
Toy drives 1,1: exact k: 1.3333
Toy drives 1,1: RTA k: 2
Toy drives 1,0.2: exact k: 1.12
Toy drives 1,0.2: RTA k: 1.04
Temperature: 300 K
Longitudinal branch maximum: 11 THz
Transverse branch maximum: 4.4 THz
Effective spacing: 0.25 nm
State sets per volume: 5 1/nm^3
Mode 1 frequency: 7.9655 THz
Mode 2 frequency: 3.0345 THz
Mode 1 wave vector: 6.4783 1/nm
Mode 2 wave vector: 6.0881 1/nm
Mode 1 velocity: 5.9582 km/s
Mode 2 velocity: 2.5024 km/s
Mode 1 occupation: 0.38818
Mode 2 occupation: 1.6003
Mode Q occupation: 0.20786
Merging strength K: 0.071818 1/ps
Merging weight Lambda: 0.053886 1/ps
Mode 1 merging rate: 0.1 1/ps
Mode 2 merging rate: 0.01295 1/ps
Mode 1 elastic rate: 0.05 1/ps
Mode 2 elastic rate: 0.01 1/ps
G11: 0.15 1/ps
G22: 0.02295 1/ps
G12: 0.035986 1/ps
Smaller eigenvalue of G: 0.013465 1/ps
Heat capacity C1, both directions: 120.81 kJ/(m^3 K)
Heat capacity C2, both directions: 135.39 kJ/(m^3 K)
Coupling c: 0.61333
Drive ratio r: 1.1367
Threshold s: 0.99185
RTA mode 1: 28.591 W/(m K)
RTA mode 2: 36.942 W/(m K)
RTA total: 65.533 W/(m K)
Exact mode 1: 13.879 W/(m K)
Exact mode 2: 27.266 W/(m K)
Exact total: 41.145 W/(m K)
Exact/RTA: 0.62785
Variational lower bound: 40.746 W/(m K)
Elastic-rate factor at reversal: 0.033819
Coupling c at reversal: 0.97895
Exact/RTA at elastic factor 0.001: 17.745
Exact/RTA, half-weight splitting: 0.8127
Exact/RTA, equal-weight splitting: 1
Exact/RTA with equal parallel RTA heat: 0.81393
Exact/RTA with 10 um boundaries: 0.62905
Exact/RTA at 200 K: 0.68993
Exact/RTA at 400 K: 0.59834
Mode 1 RTA mean free path: 39.721 nm
Mode 2 RTA mean free path: 109.04 nm
Largest rate/angular frequency: 0.0029971
Mean rate/angular branch spacing: 0.0027911
all tests passed
```
